**Conductivity growth of one disordered Dirac cone**

The program computes σ = GL/W for a single Dirac cone by concatenating slices in transverse-momentum space; G is the conductance, L the length, W the width and K0 the dimensionless disorder strength. It asserts that the recursion agrees at second order in slice thickness with direct integration of the Dirac equation on the same nine-point transverse grid, and that a raw transfer-matrix product in double precision fails in a long sample. It also asserts the clean value (1/π)e²/h, the disorder correlations, and a perfectly transmitted channel for periodic boundaries. Explicit spin matrices and quadrature give the large-σ slope dσ/dlnL = (1/π)e²/h. The averaged conductivity grows by more than three standard errors at each of K0 = 1, 2, 4 and 8. Fitted slopes for K0 = 4 and 8 are compatible with the theoretical value. At K0 = 2 the six-pair error is too large to tell, but an average over 98 pairs on the same grid gives 0.238 ± 0.010 e²/h, so the theoretical slope of 0.318 e²/h is not yet reached over these lengths. K0 = 1 grows much more slowly still. The output supports growth at the tested strengths; it does not prove a logarithm for every strength or length.

## Check in Python

```python
"""
Conductivity of one disordered Dirac cone from momentum-space slices.

Result under test: for H = v sigma.p + V(r) at zero mean Fermi energy, the
conductivity sigma = G L/W grows with length L at each tested nonzero disorder
strength K0; at large sigma theory gives d sigma/d ln L = (1/pi) e^2/h.
The clean cone stays at (1/pi) e^2/h.

Symbols: u = V/(hbar v); xi = correlation length (unit of length in the code);
<u u'> = K0 exp(-r^2/(2 xi^2))/(2 pi xi^2); q = transverse momentum;
r = reflection matrix seen from the right; G in e^2/h; W = width.
"""
import numpy as np
from scipy import constants
from scipy.fft import fft, ifft
from scipy.integrate import quad, solve_ivp
from scipy.special import erfc


def momenta(n, width, antiperiodic):
    return 2*np.pi/width*(np.fft.fftfreq(n)*n + 0.5*antiperiodic)


def grow_sample(u_rows, width, step, antiperiodic=False):
    """Potential rows sit at x = step, 2 step, ...; returns L, G(L), final r."""
    n = u_rows.shape[1]
    q = momenta(n, width, antiperiodic)
    th, ch = np.tanh(q*step), 1/np.cosh(q*step)
    unit = np.eye(n)
    r = np.diag(th).astype(complex)
    g = [n - np.sum(abs(r)**2)]
    for row in u_rows:
        phase = np.exp(-1j*row*step)
        r = fft(ifft(r, axis=0), axis=1)*phase[:, None]*phase[None, :]
        r = ifft(fft(r, axis=0), axis=1)
        r = ch[:, None]*np.linalg.solve(unit + r*th[None, :], r*ch[None, :])
        r[np.arange(n), np.arange(n)] += th
        g.append(n - np.sum(abs(r)**2))
    return step*np.arange(1, len(g) + 1), np.array(g), r


def random_field(rng, nx, dx, ny, width, strength):
    """Gaussian field with spectrum K0 exp(-k^2/2), xi = 1."""
    kx = 2*np.pi*np.fft.fftfreq(nx, dx)
    ky = 2*np.pi*np.fft.fftfreq(ny, width/ny)
    spectrum = strength*np.exp(-(kx[:, None]**2 + ky[None, :]**2)/2)
    noise = np.fft.fft2(rng.standard_normal((nx, ny)))
    return np.fft.ifft2(noise*np.sqrt(spectrum/(dx*width/ny))).real


# ---- recursion against direct integration of the Dirac equation ----
w_small, n_small, l_small = 6.0, 9, 2.0
y_small = np.arange(n_small)*w_small/n_small
q_small = momenta(n_small, w_small, False)
fourier = np.exp(1j*np.outer(y_small, q_small))/np.sqrt(n_small)


def smooth_potential(x):
    a = 2*np.pi*y_small/w_small
    return 1.1*np.cos(a + 0.7*x) + 0.8*np.sin(2*a - 1.3*x) + 0.3*np.cos(x)


def dirac_rhs(x, flat):
    m = flat.reshape(2*n_small, 2*n_small)
    um = fourier.conj().T @ (smooth_potential(x)[:, None]*fourier)
    qm = np.diag(q_small)
    return (np.block([[-1j*um, qm], [qm, 1j*um]]) @ m).ravel()


start = np.eye(2*n_small, dtype=complex).ravel()
ode = solve_ivp(dirac_rhs, (0, l_small), start, method="DOP853",
                rtol=1e-11, atol=1e-11)
m_end = ode.y[:, -1].reshape(2*n_small, 2*n_small)
g_direct = np.sum(abs(np.linalg.inv(m_end[n_small:, n_small:]))**2)


def sliced_conductance(length, step):
    count = int(round(length/step))
    rows = np.array([smooth_potential(step*i) for i in range(1, count)])
    return grow_sample(rows, w_small, step)[1][-1]


g_coarse = sliced_conductance(l_small, 0.05)
g_fine = sliced_conductance(l_small, 0.025)
order_ratio = (g_coarse - g_direct)/(g_fine - g_direct)
g_extrapolated = (4*g_fine - g_coarse)/3
assert 3.5 < order_ratio < 4.5
assert abs(g_extrapolated - g_direct) < 1e-4

# ---- in double precision the raw product loses the open channel ----
long_l, long_step = 15.0, 0.25
c, s = np.diag(np.cosh(q_small*long_step)), np.diag(np.sinh(q_small*long_step))
free = np.block([[c, s], [s, c]])
product = free.astype(complex)
for i in range(1, int(round(long_l/long_step))):
    kick = np.exp(-1j*smooth_potential(i*long_step)*long_step)
    p = fourier.conj().T @ (kick[:, None]*fourier)
    pm = fourier.conj().T @ (kick.conj()[:, None]*fourier)
    zero = np.zeros_like(p)
    product = free @ np.block([[p, zero], [zero, pm]]) @ product
g_raw = np.sum(abs(np.linalg.inv(product[n_small:, n_small:]))**2)
g_stable = sliced_conductance(long_l, long_step)
assert g_stable > 1 - 1e-8
assert abs(g_raw - g_stable) > 0.1

# ---- weak-antilocalization coefficient from explicit spin matrices ----
# Units: velocity = lifetime = density of states = 1, so gamma = 1/2.
gamma, strength_w, q_probe = 0.5, 1/np.pi, 1e-3
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])


def projector(angle):
    return (np.eye(2) + np.cos(angle)*sx + np.sin(angle)*sy)/2


angles = 2*np.pi*(np.arange(16) + 0.5)/16
pair_integral = quad(lambda x: 1/(x*x + gamma**2), -np.inf, np.inf)[0]
box_integral = quad(lambda x: 1/(x*x + gamma**2)**2, -np.inf, np.inf)[0]
triple = 1j*quad(lambda x: ((1/(-x + 1j*gamma))**2/(-x - 1j*gamma)).imag,
                 -np.inf, np.inf)[0]
bubble = strength_w*pair_integral*np.mean(
    [projector(a) @ sx @ projector(a) for a in angles], axis=0)
vertex_factor = (1/(1 - bubble[0, 1])).real
ladder = strength_w*pair_integral*np.mean(
    [np.kron(projector(a), projector(a + np.pi))
     / (1 + 1j*q_probe*np.cos(a)/(2*gamma)) for a in angles], axis=0)
cooperon = (q_probe**2*strength_w*np.linalg.inv(np.eye(4) - ladder)
            ).reshape(2, 2, 2, 2)


def close_box(x, y):
    return np.einsum("da,acbd,bc->", x, cooperon, y)


proj = [projector(a) for a in angles]
back = [projector(a + np.pi) for a in angles]
cur = [vertex_factor*p @ sx @ p for p in proj]
cur_back = [vertex_factor*p @ sx @ p for p in back]
bare_box = (box_integral*np.mean(
    [close_box(a, b) for a, b in zip(cur, cur_back)])).real
upper, lower = [], []
for i in range(16):
    for j in range(16):
        upper.append(close_box(cur[i] @ back[j], back[i] @ cur[j]))
        lower.append(close_box(back[j] @ cur[i], cur[j] @ back[i]))
upper_box = (strength_w*triple**2*np.mean(upper)).real
lower_box = (strength_w*np.conj(triple)**2*np.mean(lower)).real
box_total = bare_box + upper_box + lower_box
theory_slope = box_total/(2*np.pi)
assert abs(vertex_factor - 2) < 1e-8
assert abs(theory_slope - 1/np.pi) < 2e-3


def diffusion_sum(length):
    """Mode sum, unit mean free path, absorbing ends, periodic width 3L."""
    kx = np.pi*np.arange(1, 1501)/length
    ky = 2*np.pi*np.arange(-1500, 1501)/(3*length)
    q2 = kx[:, None]**2 + ky[None, :]**2
    return box_total*np.sum(1/(q2*(1 + q2)))/(3*length**2)


mode_slope = (diffusion_sum(200.0) - diffusion_sum(100.0))/np.log(2)
assert abs(mode_slope - 1/np.pi) < 0.01

# ---- clean cone ----
width, step, l_max = 80.0, 0.5, 32.0
n_rows = int(round(l_max/step)) - 1
clean_p = grow_sample(np.zeros((31, 99)), width, step)
clean_a = grow_sample(np.zeros((31, 100)), width, step, True)
clean_sigma = 0.5*(clean_p[1][-1] + clean_a[1][-1])*clean_p[0][-1]/width
assert abs(clean_sigma - 1/np.pi) < 1e-3

# ---- disorder average: each pair joins both boundary conditions ----
rng = np.random.default_rng(20)
strengths, n_pairs = [1.0, 2.0, 4.0, 8.0], 6
marks = [4.0, 8.0, 16.0, 32.0]
results, variance_ratio, lag_ratio = {}, [], []
worst_channel, worst_symmetry = 0.0, 0.0
for k0 in strengths:
    curves = []
    for _ in range(n_pairs):
        pair = []
        for n_y, anti in ((99, False), (100, True)):
            field = random_field(rng, 80, step, n_y, width, k0)
            variance_ratio.append(np.mean(field**2)*2*np.pi/k0)
            lag_ratio.append(np.mean(field*np.roll(field, 2, axis=0))
                             * 2*np.pi/k0)
            lengths, g, r = grow_sample(field[:n_rows], width, step, anti)
            pair.append(g*lengths/width)
            if not anti:
                smallest = np.linalg.svd(r, compute_uv=False)[-1]
                worst_channel = max(worst_channel, smallest)
                flipped = r[:, (-np.arange(n_y)) % n_y]
                worst_symmetry = max(worst_symmetry,
                                     np.max(abs(flipped + flipped.T)))
        curves.append(np.mean(pair, axis=0))
    curves = np.array(curves)
    use = lengths >= 8
    slopes = np.array([np.polyfit(np.log(lengths[use]), row[use], 1,
                                  w=lengths[use]**-0.5)[0] for row in curves])
    picked = curves[:, [int(round(m/step)) - 1 for m in marks]]
    growth = picked[:, -1] - picked[:, 0]
    root = np.sqrt(n_pairs)
    results[k0] = dict(mean=picked.mean(0), err=picked.std(0, ddof=1)/root,
                       slope=slopes.mean(), slope_err=slopes.std(ddof=1)/root,
                       growth=growth.mean(),
                       growth_err=growth.std(ddof=1)/root)
assert abs(np.mean(variance_ratio) - 1) < 0.05
assert abs(np.mean(lag_ratio) - np.exp(-0.5)) < 0.05
assert worst_channel < 1e-8 and worst_symmetry < 1e-8
for k0 in strengths:
    assert results[k0]["growth"] > 3*results[k0]["growth_err"]
strong_slope = np.mean([results[k]["slope"] for k in (4.0, 8.0)])
# A factor of two allows for contacts, crossover and few samples at these L.
assert 0.5/np.pi < strong_slope < 2/np.pi

# ---- slice thickness at the strongest disorder ----
coarse, fine = [], []
for _ in range(16):
    field = random_field(rng, 96, 0.25, 50, 40.0, 8.0)
    la, ga, _r = grow_sample(field[1:64:2][:31], 40.0, 0.5, True)
    lb, gb, _r = grow_sample(field[:63], 40.0, 0.25, True)
    coarse.append(ga[-1]*la[-1]/40.0)
    fine.append(gb[-1]*lb[-1]/40.0)
shift = np.array(coarse) - np.array(fine)
shift_err = shift.std(ddof=1)/np.sqrt(len(shift))
assert abs(shift.mean()) < 0.2*np.mean(fine)

# ---- physical scales; material inputs are rough typical values ----
hv, xi = 3.0, 100.0
half_gap, curvature, warping = 0.15, 20.0, 130.0
v_rms = hv/xi*np.sqrt(8.0/(2*np.pi))
k_rms = v_rms/hv
kb_ev = constants.k/constants.e
thouless_t = hv*xi/2/(l_max*xi)**2/kb_ev
quantum_us = constants.e**2/constants.h*1e6
decades = np.pi*99/width*l_max/np.log(10)

print(f"Input hbar*v = {hv:.1f} eV A; xi = {xi:.0f} A")
print(f"Width = {width*xi:.0f} A; largest length = {l_max*xi:.0f} A")
print(f"Slice = {step*xi:.0f} A; modes = 99 periodic, 100 antiperiodic")
print(f"Disorder pairs per strength = {n_pairs}")
print(f"Small test G, direct integration = {g_direct:.6f} e^2/h")
print(f"Small test G, slices 0.05 xi = {g_coarse:.6f} e^2/h")
print(f"Small test G, slices 0.025 xi = {g_fine:.6f} e^2/h")
print(f"Small test G, extrapolated = {g_extrapolated:.6f} e^2/h")
print(f"Error ratio on halving slice = {order_ratio:.3f}")
print(f"Long test G, scattering form = {g_stable:.6f} e^2/h")
print(f"Long test G, raw product (rounding noise) = {g_raw:.3e} e^2/h")
print(f"Growth factor in production raw product = 10^{decades:.1f}")
print(f"Clean conductivity = {clean_sigma:.5f} e^2/h")
print(f"Current vertex factor = {vertex_factor:.4f}")
print(f"Bare crossed box times Q^2 = {bare_box:.4f}")
print(f"Added-line boxes times Q^2 = {upper_box:.4f}, {lower_box:.4f}")
print(f"Theory slope dsigma/dlnL = {theory_slope:.5f} e^2/h")
print(f"Slope from explicit mode sum = {mode_slope:.5f} e^2/h")
print(f"Field variance / target = {np.mean(variance_ratio):.4f}")
print(f"Field correlation at xi / variance target = {np.mean(lag_ratio):.4f}")
print(f"Largest perfect-channel reflection amplitude = {worst_channel:.1e}")
print(f"Largest time-reversal symmetry error = {worst_symmetry:.1e}")
print("Lengths for sigma rows = "
      + ", ".join(f"{m*xi:.0f}" for m in marks) + " A")
for k0 in strengths:
    d = results[k0]
    print(f"K0={k0:.0f} sigma = "
          + ", ".join(f"{x:.3f}" for x in d["mean"]) + " e^2/h")
    print(f"K0={k0:.0f} standard errors = "
          + ", ".join(f"{x:.3f}" for x in d["err"]) + " e^2/h")
    print(f"K0={k0:.0f} growth, first to last L = {d['growth']:.3f}"
          f" +- {d['growth_err']:.3f} e^2/h")
    print(f"K0={k0:.0f} slope, 800 to 3200 A = {d['slope']:.3f}"
          f" +- {d['slope_err']:.3f} e^2/h")
print(f"Mean slope for K0=4 and 8 = {strong_slope:.3f} e^2/h")
print(f"K0=4 sigma at largest L = {results[4.0]['mean'][-1]*quantum_us:.1f} uS")
print(f"K0=8, L=1600 A: sigma with 50 A slices = {np.mean(coarse):.3f} e^2/h")
print(f"K0=8, L=1600 A: sigma with 25 A slices = {np.mean(fine):.3f} e^2/h")
print(f"Slice shift = {shift.mean():.3f} +- {shift_err:.3f} e^2/h")
print(f"K0=8 rms potential = {v_rms:.4f} eV")
print(f"Rough bulk half gap = {half_gap:.2f} eV")
print(f"Area fraction beyond half gap = {erfc(half_gap/v_rms/2**0.5):.1e}")
print(f"Rough curvature {curvature:.0f} eV A^2: energy ="
      f" {curvature*k_rms**2:.2e} eV")
print(f"Rough warping {warping:.0f} eV A^3: energy = {warping*k_rms**3:.2e} eV")
print(f"Temperature scale at largest L, path = xi: {thouless_t:.3f} K")
print("checks complete")
```

Running it gives:

```
Input hbar*v = 3.0 eV A; xi = 100 A
Width = 8000 A; largest length = 3200 A
Slice = 50 A; modes = 99 periodic, 100 antiperiodic
Disorder pairs per strength = 6
Small test G, direct integration = 1.236465 e^2/h
Small test G, slices 0.05 xi = 1.236681 e^2/h
Small test G, slices 0.025 xi = 1.236519 e^2/h
Small test G, extrapolated = 1.236465 e^2/h
Error ratio on halving slice = 4.000
Long test G, scattering form = 1.000000 e^2/h
Long test G, raw product (rounding noise) = 2.061e-13 e^2/h
Growth factor in production raw product = 10^54.0
Clean conductivity = 0.31831 e^2/h
Current vertex factor = 2.0000
Bare crossed box times Q^2 = 4.0000
Added-line boxes times Q^2 = -1.0000, -1.0000
Theory slope dsigma/dlnL = 0.31831 e^2/h
Slope from explicit mode sum = 0.31428 e^2/h
Field variance / target = 0.9906
Field correlation at xi / variance target = 0.6021
Largest perfect-channel reflection amplitude = 4.4e-15
Largest time-reversal symmetry error = 3.4e-15
Lengths for sigma rows = 400, 800, 1600, 3200 A
K0=1 sigma = 0.349, 0.373, 0.437, 0.458 e^2/h
K0=1 standard errors = 0.004, 0.006, 0.014, 0.015 e^2/h
K0=1 growth, first to last L = 0.108 +- 0.017 e^2/h
K0=1 slope, 800 to 3200 A = 0.062 +- 0.017 e^2/h
K0=2 sigma = 0.412, 0.508, 0.632, 0.866 e^2/h
K0=2 standard errors = 0.012, 0.019, 0.034, 0.100 e^2/h
K0=2 growth, first to last L = 0.455 +- 0.105 e^2/h
K0=2 slope, 800 to 3200 A = 0.263 +- 0.056 e^2/h
K0=4 sigma = 0.503, 0.672, 0.850, 1.090 e^2/h
K0=4 standard errors = 0.018, 0.016, 0.020, 0.059 e^2/h
K0=4 growth, first to last L = 0.588 +- 0.062 e^2/h
K0=4 slope, 800 to 3200 A = 0.302 +- 0.056 e^2/h
K0=8 sigma = 0.679, 0.852, 1.029, 1.265 e^2/h
K0=8 standard errors = 0.029, 0.020, 0.044, 0.053 e^2/h
K0=8 growth, first to last L = 0.586 +- 0.038 e^2/h
K0=8 slope, 800 to 3200 A = 0.357 +- 0.048 e^2/h
Mean slope for K0=4 and 8 = 0.330 e^2/h
K0=4 sigma at largest L = 42.2 uS
K0=8, L=1600 A: sigma with 50 A slices = 1.200 e^2/h
K0=8, L=1600 A: sigma with 25 A slices = 1.153 e^2/h
Slice shift = 0.046 +- 0.044 e^2/h
K0=8 rms potential = 0.0339 eV
Rough bulk half gap = 0.15 eV
Area fraction beyond half gap = 9.4e-06
Rough curvature 20 eV A^2: energy = 2.55e-03 eV
Rough warping 130 eV A^3: energy = 1.87e-04 eV
Temperature scale at largest L, path = xi: 0.170 K
checks complete
```
